Why Etching the Average Thickness Does Not Clear Sparse Nuclei

Equal hemispherical nuclei of radius 2 nm that cover 1 % of a nongrowth surface have an average thickness of 0.013 nm, yet an isotropic etch must remove 2 nm to clear them. An etch of 0.013 nm takes away about 2 % of the unwanted material and leaves every nucleus in place. The average measures how much material there is. The etch depth needed is set by how far the best-protected point of the deposit lies from the gas.

Etch depth d here means the thickness that a flat film of the same material would lose. Isotropic means that every exposed surface element recedes by this same d along its normal, on a small nucleus as on a flat film. The substrate is flat and inert, and the etchant neither creeps under the nuclei nor lifts them off.

**The counter-example**

Let n be the number of nuclei per unit area, R their radius and θ the fraction of the surface they cover. The nuclei do not overlap. Each has a footprint πR² and a volume 2πR³/3, half that of a sphere. The coverage is therefore

θ = nπR²,

and the average thickness t, which is deposit volume divided by total substrate area, is

t = n(2πR³/3) = (nπR²)(2R/3) = 2θR/3.

The factor 2R/3 is the mean height of a hemisphere over its own footprint. The factor θ then spreads the material over the bare surface as well. With R = 2 nm and θ = 0.01,

t = 2 × 0.01 × 2 nm / 3 = 0.0133 nm.

There is no uniform layer of this thickness anywhere on the surface: 99 % of it is bare, and the rest carries nuclei up to 2 nm high.

Now etch. The normals of a hemisphere point along its radii, so a depth d turns the radius R into R − d. The flat base rests on the inert substrate and is not attacked. The nucleus remains a hemisphere with the same centre, and for d ≤ R

volume left / initial volume = (R − d)³/R³ = (1 − d/R)³,

coverage left = nπ(R − d)² = θ(1 − d/R)².

The number of nuclei does not change until d = R, when all of them vanish together.

The mistaken recipe sets d = t. Since t/R = 2θ/3, the fraction of material removed is

1 − (1 − 2θ/3)³ = 2θ − 4θ²/3 + 8θ³/27 ≈ 2θ for small θ.

For θ = 0.01 this is 1.99 %. The radius falls from 2 nm to 1.987 nm and the coverage from 1 % to 0.987 %.

The factor 2θ has a direct meaning. The etchant removes material only where deposit is exposed. The curved area of one hemisphere is 2πR², so the exposed deposit area per unit substrate area is n × 2πR² = 2θ. A small depth d thus lowers the average thickness by 2θd, here by 0.02d. The recipe assumes that it falls by d, which would require an exposed deposit area equal to the substrate area, as on a closed flat film.

Larger depths give the following states:

- d = 0.1 nm: radius 1.9 nm, 86 % of the volume left, coverage 0.90 %.
- d = 1 nm: radius 1 nm, 12.5 % of the volume left, coverage 0.25 %.
- d = 2 nm: no deposit left.

The second line shows why a small remaining volume is a poor sign of a clean surface. Seven eighths of the material has gone, but the number of nuclei is the same as before. If growth is then resumed, each can grow again.

In this model, measuring the average again and repeating the recipe does not clear the surface either. At any stage with radius r, the average is n(2πr³/3), and etching by that amount gives the new radius

r′ = r − 2πnr³/3 = r(1 − 2πnr²/3).

The bracket is positive, because nπr² is a coverage and cannot exceed 1. A positive radius therefore stays positive after any finite number of repetitions. This is a statement about the continuum: for R = 2 nm and θ = 0.01, about 4400 repetitions bring the radius down to 0.26 nm, the size of a single TiO₂ unit, where the model no longer applies.

**The general statement**

Consider a deposit of any shape on the substrate, without closed voids. For a point p in the deposit, let s(p) be the straight-line distance from p to the nearest gas before etching. Let D be the clearing depth, the smallest depth that removes the whole deposit. Then:

1. An isotropic etch of depth d removes the points with s(p) ≤ d, so D is the largest value of s(p).
2. D is at most the greatest height H of the deposit. It is at least b whenever the deposit contains a ball of radius b, or all of such a ball that lies above the substrate, with the centre of the ball in the deposit or on its base.
3. The average thickness t does not determine D.

*Proof of 1.* Divide the etch into small steps. A step of depth δ removes the deposit within a distance δ of the gas present at that moment; on a smooth surface this is recession by δ along the normal. A point removed by total depth d is therefore joined to the original gas by a chain of displacements whose lengths add up to at most d. The straight-line distance cannot exceed the length of the chain, so s(p) ≤ d.

Conversely, suppose s(p) ≤ d, and draw the straight segment from p to the nearest gas point. Both ends lie on or above a flat substrate, so the whole segment does, and the substrate does not block it. In each step the gas advances along this segment by at least δ. It reaches p by the time the total depth is s(p). The last point to be removed is thus the one with the largest s(p), and that value is D.

*Proof of 2.* From any point of the deposit, go straight up. Gas is met after a distance no greater than H, so s(p) ≤ H for every p, and D ≤ H. For the lower bound, take the centre of the ball. All gas lies above the substrate and outside the ball, so its distance from the centre is at least b. Hence D ≥ b.

*Proof of 3.* Take one patch of deposit and place copies of it on the surface, far enough apart not to touch. The distances inside each copy do not depend on the spacing, so D is fixed. The average thickness is proportional to the number of copies per unit area and can be made as small as one likes. Patches with different values of D can therefore be spaced so that they all give the same t. ∎

For hemispheres the two bounds in statement 2 coincide: the height is R, and the half-ball that fits inside also has radius R. Hence D = R, and

D/t = R/(2θR/3) = 3/(2θ),

which is 150 at 1 % coverage.

A second set of nuclei shows statement 3 in numbers. Hemispheres of radius 20 nm covering 0.1 % have t = 2 × 0.001 × 20 nm / 3 = 0.0133 nm, the same average as before. They need an etch of 20 nm.

The recipe does hold for a closed film of uniform thickness h. There t = h, every point of the base lies a distance h below the gas, and D = h = t. Flat islands of the same thickness that cover only a fraction θ, and extend at least h along the substrate in every direction from some base point, also have D = h. Their average is θh, so D/t = 1/θ. Most of the discrepancy in the counter-example is this factor of 100 from the bare surface; the remaining factor of 3/2 comes from the rounded shape.

**Other shapes, overlap and unequal sizes**

Let a nucleus be a spherical cap with sphere radius ρ and contact angle φ, measured through the deposit. For φ ≤ 90° the sphere's centre lies a distance ρ cos φ below the base. The cap height is H = ρ − ρ cos φ, and this is also the distance from the base centre to the curved surface. The upper bound D ≤ H is therefore reached:

D = ρ(1 − cos φ) for φ ≤ 90°.

For φ > 90° the sphere's centre lies inside the deposit, at a distance ρ from the gas, so D ≥ ρ. From any other point one can move horizontally away from the axis and reach the gas within a distance ρ. Hence D = ρ, which is less than the height, because the etchant also attacks from the side.

Keep the radius seen from above at 2 nm. A cap with φ = 60° has ρ = 2 nm/sin 60° and D = 1.15 nm. A cap with φ = 120° has ρ = 2 nm and D = 2 nm, provided that the remnant stays in place: the etch from the side removes the whole base at a depth of ρ sin φ = 1.73 nm, and after that nothing holds the remnant to the substrate. A micrograph taken from above thus does not fix the clearing depth without some knowledge of the contact angle.

Overlap of equal hemispheres does not change D. The greatest height is still R, and each complete hemisphere still lies inside the merged deposit, so both bounds remain R. At low coverage the average changes only slightly. If the centres are placed independently at random with density n, the height above a given point exceeds z when at least one centre lies within a horizontal distance √(R² − z²). The probability of this is 1 − exp[−nπ(R² − z²)]. Write x = nπR² and u = z/R. The covered fraction is now θ = 1 − exp(−x), so x = −ln(1 − θ), and adding up the probabilities over height gives

t = R ∫₀¹ {1 − exp[−x(1 − u²)]} du.

Numerical integration at θ = 0.01 gives an average 0.1 % larger than 2θR/3 at the same coverage.

Unequal sizes matter more. Suppose that nuclei appear at a steady rate and their radii grow at a constant rate. At the end, the radii r are spread evenly between 0 and the largest radius R. Neglecting overlap, the mean of r³ is R³/4 and the mean of r² is R²/3. The average thickness is the coverage times two thirds of their ratio:

t = θ(2/3)(R³/4)/(R²/3) = θR/2.

For a largest radius of 2 nm and 1 % coverage, t = 0.010 nm. An etch of 1 nm now removes half the nuclei, those with r ≤ 1 nm. The other half survive, and the largest still require 2 nm.

**What clearing costs the wanted film**

Suppose that the wanted film, made of the same material, is 10 nm thick on the growth surface. One measure of selectivity is

S = (film thickness − t)/(film thickness + t) = (10 − 0.0133)/(10 + 0.0133) = 0.9973.

This value is close to 1, but it is built from the average and says nothing about the height of the nuclei. The clearing etch takes 2 nm from the wanted film too and leaves 8 nm.

If film and nuclei grow at the same rate, this remainder has a simple meaning. Let the film be h₀ thick when the first nucleus forms. When that nucleus has reached radius R, the film thickness is h₀ + R. Clearing removes R and leaves h₀. Under these conditions the net gain is the film grown before the first nucleus appeared. If nuclei form from the very start, h₀ = 0 and nothing is gained.

**Where the result fails**

The essential condition is equal etch depth on curved and flat surfaces. A small particle has excess surface energy, which can make it etch faster. When a hemisphere of radius r loses a volume 2πr² dr, its curved area falls by 4πr dr, or 2/r per unit volume. With surface energy γ and volume Ω per formula unit, removing one unit releases 2γΩ/r. This takes the contact angle to be 90° at equilibrium, so that the changes in energy at the base cancel.

Suppose that a fraction α of this energy lowers the barrier for etching. The nucleus then etches faster than a flat film by the factor exp(αL/r), where L = 2γΩ/kT. While the flat film loses a depth dd, the radius changes by

dr = −exp(αL/r) dd.

Solving for dd and integrating from r = R down to r = 0 gives the flat-film depth at which the nucleus disappears:

D = ∫₀ᴿ exp(−αL/r) dr.

For α = 0 this returns D = R. Take rough values for titanium dioxide: γ = 1 J/m², a density of 3.8 g/cm³, which with the molar mass of 79.87 g/mol gives Ω = 0.035 nm³, and a temperature of 440 K. At r = 2 nm the energy released is 0.22 eV per unit, against kT = 0.038 eV, so L = 11.5 nm. Numerical evaluation gives D = 0.58 nm for α = 0.1, still far above t. This number is only as good as the rough inputs: it becomes 0.96 nm for γ = 0.5 J/m² and 0.37 nm for γ = 1.5 J/m², and it lies between 0.50 and 0.64 nm for densities from 3.3 to 4.25 g/cm³. For α = 1 it gives a D of less than 0.001 nm, which is below t. The two depths are equal at α = 0.59. In this rate model and with these values, then, a strong curvature effect would make even the mistaken recipe clear the surface. That conclusion depends on the rough surface energy: with γ = 0.5 J/m², D is still 0.025 nm at α = 1, and a single etch by the recipe fails for every α up to 1. Repeating the recipe can then succeed: at α = 1 the third etch clears the surface. The claim of 2 nm belongs to isotropic etching as defined above, not to every chemical etch.

A self-limiting etch can meet the condition. In each cycle one dose converts a surface layer and the next removes it. If the converted layer saturates at the same thickness on a nucleus as on a flat film, a faster reaction does not deepen the etch. That equality is an assumption about the process and has to be established for it.

The continuum picture also ends before the radius reaches zero. A 2 nm nucleus has a volume of 16.8 nm³, or about 480 TiO₂ units. A hemisphere with the volume of a single unit would have a radius of 0.26 nm. The last 0.3 nm or so of the calculated depth is therefore not resolved by the model, and the clearing depth should be read as about 2 nm. The 0.58 nm found for α = 0.1 depends much less on this last stretch: radii below 0.3 nm contribute only about 0.001 nm to the integral, because the smallest nuclei etch so fast in that model.

**Beside a real process**

The numbers lie in the regime of selective atomic layer deposition of titanium dioxide combined with thermal atomic layer etching. The temperature, density, surface energy and an etch depth of 0.1 nm per cycle are rough typical values; the nucleus size and coverage are round choices. The average thickness then corresponds to 0.13 of a cycle, whereas clearing takes 2 nm / 0.1 nm = 20 cycles. Even one full cycle, which removes more than seven times the average thickness from a flat film, leaves all the nuclei and 86 % of their volume. Real nuclei differ in size and shape, and their etch depth per cycle may differ from that of the film. At fixed projected radius, a 60° contact angle lowers the clearing depth to 1.15 nm; at a 90° angle, a curvature effect with α = 0.1 lowers it to about 0.6 nm for γ = 1 J/m² (about 1 nm for γ = 0.5 J/m²); and a few nuclei larger than 2 nm raise it to their own radius. For hemispherical nuclei and an equal etch depth per cycle on all surfaces, the number of cycles should be chosen from the largest nucleus, not from the average thickness.
